# Avalanche breakdown width for uniform electron and hole ionisation coefficients

## Problem

A depletion layer of width $W$ carries a uniform electric field. In this field an electron creates on average $\alpha = 10000\ \mathrm{cm^{-1}}$ electron–hole pairs per unit path, and a hole creates $\beta = 5000\ \mathrm{cm^{-1}}$. A small, steady electron current enters the layer at its p side.

(a) Find the multiplication $M_n$, the ratio of the total current to the injected electron current, as a function of $W$.

(b) Show that $M_n$ diverges at a width near $1.39\ \mathrm{\mu m}$.

(c) How does $M_n$ grow just below that width, and what does the formula mean beyond it?

Put the p side at $x=0$ and the n side at $x=W$. Electrons then drift towards $+x$ and holes towards $-x$. Both carry conventional current in the same direction, so let $J_n(x)$ and $J_p(x)$ be the magnitudes of their current densities, both counted positive. Neglect recombination, thermal generation and the effect of the carriers on the field. Take $\alpha$ and $\beta$ to be the same everywhere in the layer, whatever the history of a carrier.

## Hints

1. Count the pairs created per second in a slice of thickness $dx$. Each pair adds one electron, which leaves towards $+x$, and one hole, which leaves towards $-x$.
2. What happens to $J_n+J_p$ along the layer? Use the answer to remove $J_p$ from the equation for $J_n$.
3. No holes are injected at the n side. What does this say about $J_n(W)$?
4. The linear equation for $J_n$ has an integrating factor that contains only the difference $\alpha-\beta$.
5. Look at $1/M_n$ rather than $M_n$: a divergence of one is a zero of the other.

## Full solution

### (a) The multiplication

**Balance in a slice.** The electron flux is $J_n/q$, where $q$ is the elementary charge. Electrons therefore create $\alpha (J_n/q)\,dx$ pairs per unit area and time in the slice, and holes create $\beta (J_p/q)\,dx$. In the steady state nothing accumulates, so the electron flux leaving at $x+dx$ exceeds the flux entering at $x$ by the number of pairs created:

$$\frac{dJ_n}{dx}=\alpha J_n+\beta J_p .$$

Holes enter the slice at $x+dx$ and leave at $x$. Their outflow exceeds their inflow by the same number, so $J_p(x)-J_p(x+dx)=(\alpha J_n+\beta J_p)\,dx$, or

$$\frac{dJ_p}{dx}=-(\alpha J_n+\beta J_p).$$

Adding the two equations gives $d(J_n+J_p)/dx=0$. The total current density $J=J_n+J_p$ is thus constant across the layer, although its division between electrons and holes changes.

**One equation for the electrons.** Insert $J_p=J-J_n$ and write $\delta=\alpha-\beta$:

$$\frac{dJ_n}{dx}=\alpha J_n+\beta(J-J_n)\quad\Longrightarrow\quad \frac{dJ_n}{dx}-\delta J_n=\beta J .$$

Multiplication by $e^{-\delta x}$ turns the left side into a total derivative:

$$\frac{d}{dx}\left(J_n e^{-\delta x}\right)=\beta J e^{-\delta x}.$$

Integrate from $0$ to $W$, with $\delta\neq0$:

$$J_n(W)e^{-\delta W}-J_n(0)=\frac{\beta J}{\delta}\left(1-e^{-\delta W}\right). \tag{1}$$

**Boundary conditions.** The injected current is $J_n(0)=J/M_n$, by the definition of $M_n$. No holes enter at the n side, so $J_p(W)=0$ and $J_n(W)=J$. Division of (1) by $J$ gives

$$e^{-\delta W}-\frac1{M_n}=\frac{\beta}{\delta}\left(1-e^{-\delta W}\right).$$

Solve for $1/M_n$ and collect the exponentials:

$$\frac1{M_n}=\frac{(\delta+\beta)e^{-\delta W}-\beta}{\delta}=\frac{\alpha e^{-\delta W}-\beta}{\delta},$$

because $\delta+\beta=\alpha$. Hence

$$M_n=\frac{\alpha-\beta}{\alpha e^{-(\alpha-\beta)W}-\beta}. \tag{2}$$

At $W=0$ this gives $M_n=1$, as it must when there is no room to ionise.

### (b) The breakdown width

The derivative of the inverse gain is

$$\frac{d}{dW}\frac1{M_n}=-\alpha e^{-\delta W}<0 .$$

So $1/M_n$ falls steadily from one, and it can cross zero at most once. The crossing requires $\alpha e^{-\delta W_B}=\beta$. Taking logarithms gives

$$W_B=\frac{\ln(\alpha/\beta)}{\alpha-\beta}. \tag{3}$$

For positive, unequal $\alpha$ and $\beta$ this width is positive whichever coefficient is larger, since numerator and denominator change sign together. With the given numbers,

$$W_B=\frac{\ln 2}{5000\ \mathrm{cm^{-1}}}=\frac{0.6931}{5000}\ \mathrm{cm}=1.386\times10^{-4}\ \mathrm{cm}=1.386\ \mathrm{\mu m},$$

which is the width stated in the problem.

For the gain below breakdown it is convenient to write $\alpha=1\ \mathrm{\mu m^{-1}}$ and $\beta=0.5\ \mathrm{\mu m^{-1}}$. At $W=1.00\ \mathrm{\mu m}$, equation (2) gives

$$M_n=\frac{0.5}{e^{-0.5}-0.5}=4.69 .$$

Other widths follow in the same way:

| $W$ ($\mathrm{\mu m}$) | $M_n$ |
|---|---|
| 0.50 | 1.79 |
| 1.00 | 4.69 |
| 1.20 | 10.2 |
| 1.30 | 22.7 |
| 1.38 | 317 |

At $W=1.00\ \mathrm{\mu m}$ an electron that crosses the whole layer creates $\alpha W=1$ pair on average, yet the gain is still finite. Breakdown is not the condition $\alpha W=1$ here. At $W_B$ the corresponding averages are $\alpha W_B=1.386$ for an electron and $\beta W_B=0.693$ for a hole. The weaker ionisation by holes has to be made up by a wider layer than $1/\alpha$.

### (c) Near the divergence and beyond it

Let $s=W_B-W$ be the distance below breakdown. Since $\alpha e^{-\delta W_B}=\beta$, we have $\alpha e^{-\delta W}=\beta e^{\delta s}$, and (2) becomes

$$M_n=\frac{\delta}{\beta\left(e^{\delta s}-1\right)}\approx\frac1{\beta s}\qquad(|\delta| s\ll1).$$

The gain diverges as the inverse first power of the missing width. For $s=0.001\ \mathrm{\mu m}$ the estimate is $1/(0.5\times0.001)=2000$, against the exact $1999.5$; the next term of the expansion is the constant $-\delta/(2\beta)=-0.5$.

Beyond $W_B$ the denominator of (2) is negative. At $1.50\ \mathrm{\mu m}$ the formula returns $M_n=-18.1$. This is not a gain. The linear equations and their boundary conditions have one solution there, and for a positive injected current it has a negative total current. This contradicts the meaning of $J_n$ and $J_p$ as positive magnitudes, so no physical steady state exists in this model.

A count of generations shows what happens instead. Follow each carrier from its birth to its first ionisation or its exit. An electron has probability $\alpha e^{-\alpha\ell}\,d\ell$ of first ionising at a distance between $\ell$ and $\ell+d\ell$; for a hole, replace $\alpha$ by $\beta$. An ionising electron leaves two electrons and one hole at that point, and an ionising hole leaves two holes and one electron. These carriers form the next generation.

The mean numbers of offspring, for every pair of birth positions and every pair of carrier types, form a matrix. Its largest eigenvalue is the long-run growth factor per generation. Calculated with the layer divided into 160 cells, this factor is 0.896 at $W=1.20\ \mathrm{\mu m}$ and 1.06 at $1.50\ \mathrm{\mu m}$. It equals one at $1.3863\ \mathrm{\mu m}$, the same width as (3), although this calculation does not use the steady-state current equations.

Below $W_B$ each injected carrier starts an avalanche that dies out, and the mean total current is a convergent sum over generations. Above $W_B$ the mean number of carriers per generation grows without limit in the long run. This is a statement about the mean: a single avalanche can still die out by chance, and at $1.50\ \mathrm{\mu m}$ most of those started by one electron do, but some fraction runs away. Nothing within the model stops those; in a device the growing current eventually alters the field, the temperature or the voltage left across the layer.

### How the result compares with a real diode

The chosen coefficients lie roughly in the regime of a GaAs p-i-n diode at a field $F$ near $0.32\ \mathrm{MV/cm}$, though their ratio of two is somewhat high for GaAs. The voltage across the layer would be $FW_B=44.4\ \mathrm V$. Real devices break the assumptions of uniform field and history-free ionisation, and with the rough parameters below these two faults move the critical width by up to about 21 % and 14 %. Percentage changes of the critical width are relative to $1.386\ \mathrm{\mu m}$; they are estimates of sensitivity, not predictions for a particular diode.

**Dead space.** A new carrier must gain energy before it can ionise. With a threshold of about $2\ \mathrm{eV}$ for both carriers, the necessary path is $2\ \mathrm{eV}/(qF)=62.5\ \mathrm{nm}$ if no energy is lost on the way; scattering losses would lengthen it. Put this forbidden path into the generation count, for every carrier after every ionisation. If the mean ionisation paths $1/\alpha$ and $1/\beta$ are held fixed, the critical width becomes $1.51\ \mathrm{\mu m}$, a rise of 8.9 %. If instead $\alpha$ and $\beta$ are the rates after the dead space, it becomes $1.58\ \mathrm{\mu m}$, a rise of 13.8 %.

**Non-uniform field.** Residual donors of density $N=10^{15}\ \mathrm{cm^{-3}}$ make the field fall linearly from the p side to the n side. With relative permittivity 12.9, and hence permittivity $\varepsilon$, the drop across a layer of width $W_B$ is $qNW_B/\varepsilon=0.0194\ \mathrm{MV/cm}$, and proportionally more across a wider layer. The coefficients now depend on position. With $\phi(x)=\int_0^x(\alpha-\beta)\,dx'$, the integrating factor becomes $e^{-\phi}$, and the steps of part (a) give

$$\frac1{M_n}=e^{-\phi(W)}-\int_0^W\beta e^{-\phi}dx .$$

Since $\int_0^W(\alpha-\beta)e^{-\phi}dx=1-e^{-\phi(W)}$, this is

$$\frac1{M_n}=1-\int_0^W\alpha e^{-\phi}dx ,$$

so breakdown occurs when the last integral equals one. Take $\alpha\propto F^5$ and $\beta\propto F^6$ as rough local laws. If the mean field is held at $0.32\ \mathrm{MV/cm}$, the critical width changes by only $-0.9$ %. If the peak field is held there, the rest of the layer ionises less and the width rises by 21.2 %, to $1.68\ \mathrm{\mu m}$. This last figure depends on the assumed power laws; a field dependence that steepens towards low field, as the usual exponential fits do, raises it by a few percentage points. It therefore matters which field the quoted coefficients belong to.

**Field and temperature.** By the same power laws, a uniform field 1 % higher reduces the critical width by 5.3 %. For warming, assume that the breakdown field at fixed width rises by roughly 0.05 % per kelvin. A warming of $50\ \mathrm K$ then acts like a field multiplied by $1/1.025$. At the original field the critical width rises by 14.4 %, to $1.59\ \mathrm{\mu m}$. In a diode of fixed width, the same assumption means that the breakdown voltage rises by 2.5 %.

**Tunnelling and space charge.** For a symmetric two-band model with gap $E_g=1.42\ \mathrm{eV}$ and mass $m=0.067$ electron masses, the decay constant at energy $\epsilon$ from midgap is $\kappa=\sqrt{(E_g/2)^2-\epsilon^2}/(\hbar v)$, with $v=\sqrt{E_g/2m}$. The tunnelling exponent is twice the integral of $\kappa$ over the path. With $dx=d\epsilon/(qF)$, what remains is the integral of $\sqrt{(E_g/2)^2-\epsilon^2}$ over $\epsilon$ from $-E_g/2$ to $E_g/2$. This is the area of a half circle of radius $E_g/2$, which is $\pi E_g^2/8$. Multiplying by $2/(\hbar v qF)$ gives

$$2\int\kappa\,dx=\frac{\pi E_g^2}{4\hbar v qF}=55.1 .$$

The factor $e^{-55.1}\approx10^{-24}$ indicates that direct tunnelling is negligible here; tunnelling through defects is not included. Mobile charge matters at high current. With a carrier velocity of about $10^7\ \mathrm{cm/s}$, the carrier density equals the residual donor density at $J=qNv_d\approx1.6\times10^3\ \mathrm{A/cm^2}$, where $v_d$ is that velocity. The assumption of a fixed field is safe at currents well below this scale. The scale is conservative, because only the net charge of holes and electrons acts on the field, and the two partly cancel within the layer.

## Variation 1: other ways of starting the avalanche

**Question.** Does the breakdown width change if holes are injected at the n side, or if light creates pairs at a depth $x_0$?

**Solution.** For hole injection the boundary conditions are $J_n(0)=0$ and $J_p(W)=J/M_p$, so $J_n(W)=J(1-1/M_p)$. Equation (1), divided by $J e^{-\delta W}$, gives

$$1-\frac1{M_p}=\frac\beta\delta\left(e^{\delta W}-1\right)
\quad\Longrightarrow\quad
M_p=\frac{\delta}{\alpha-\beta e^{\delta W}}=M_n e^{-\delta W}.$$

For pairs created at $x_0$, let $J_g$ be the electron current density generated there. No carriers enter at either end, so $J_n(0)=0$ and $J_n(W)=J$. The source adds $J_g e^{-\delta x_0}$ to the right side of (1):

$$Je^{-\delta W}=\frac{\beta J}{\delta}(1-e^{-\delta W})+J_g e^{-\delta x_0}.$$

Moving the first term on the right to the left leaves $J/M_n$ there, by the result of part (a). Hence $J/J_g=M_n e^{-\delta x_0}$.

Both gains are $M_n$ times a finite, positive factor, so they diverge at the same $W_B$. Their sizes below breakdown differ. At $1.00\ \mathrm{\mu m}$, $M_p=2.85$ against $M_n=4.69$; at $1.38\ \mathrm{\mu m}$, $M_p=159$ against $M_n=317$. Starting with the more strongly ionising carrier gives more gain, but it does not move the breakdown width.

## Variation 2: equal coefficients, and holes that do not ionise

**Question.** Keep $\alpha=10000\ \mathrm{cm^{-1}}$. What happens if $\beta=\alpha$, and what happens if $\beta=0$?

**Solution.** For $\beta=\alpha$ the electron equation is $dJ_n/dx=\alpha J$, with a constant right side. Integration gives $J-J/M_n=\alpha J W$, so

$$M_n=\frac1{1-\alpha W},\qquad W_B=\frac1\alpha=1\ \mathrm{\mu m}.$$

This is also the limit of (3), because $\ln(1+\delta/\beta)/\delta\to1/\beta$ as $\delta\to0$. In this case, breakdown does occur at $\alpha W=1$.

For $\beta=0$ the equation is $dJ_n/dx=\alpha J_n$, and

$$M_n=e^{\alpha W}.$$

At $W=5\ \mathrm{\mu m}$ the gain is 148, large but finite, and it remains finite at every finite width. The electrons sweep once through the layer, and the holes they leave behind drift out without creating new electrons upstream. Equation (3) agrees: as $\beta\to0$, $W_B\approx\ln(\alpha/\beta)/\alpha$ grows without limit, though only logarithmically. Within this model, a true divergence at finite width therefore needs ionisation by both carriers, so that each can restart the avalanche of the other. Other kinds of feedback in a real device, such as heating or reabsorbed light, are not included.

The numerical output below lists the main inputs and results.

## Table of computed values

```
electron coefficient alpha: 10000 1/cm
hole coefficient beta: 5000 1/cm
alpha - beta: 5000 1/cm
ln(alpha/beta): 0.6931
breakdown width W_B, formula: 0.0001386 cm
breakdown width W_B, formula: 1.3863 um
breakdown width, branching calculation: 1.3863 um
alpha W_B: 1.386
beta W_B: 0.6931
electron ionisation integral at W_B: 1
hole ionisation integral at W_B: 1
W = 0.50 um: M_n = 1.793, M_p = 1.397
W = 1.00 um: M_n = 4.693, M_p = 2.847
W = 1.20 um: M_n = 10.24, M_p = 5.622
W = 1.30 um: M_n = 22.68, M_p = 11.84
W = 1.38 um: M_n = 317.2, M_p = 159.1
M_n at 0.001 um below W_B: 2000
M_p at 0.001 um below W_B: 1000
breakdown width if beta = alpha: 1 um
M_n at 5 um if beta = 0: 148.4
growth per generation at 1.2 um: 0.8963
growth per generation at 1.5 um: 1.06
formal M_n at 1.5 um (not a gain): -18.09
Rough GaAs inputs and neglected effects (change from W_B)
field: 0.32 MV/cm
voltage across W_B: 44.4 V
ionisation threshold: 2 eV
dead space: 62.5 nm
width with dead space, mean path held: 1.510 um (+8.9 %)
width with dead space, later rate held: 1.577 um (+13.8 %)
residual donors: 1e+15 1/cm3
relative permittivity: 12.9
field drop across W_B: 0.0194 MV/cm
field powers: alpha 5, beta 6
width with tilted field, mean held: 1.374 um (-0.9 %)
width with tilted field, peak held: 1.680 um (+21.2 %)
width for 1 % higher field: 1.313 um (-5.3 %)
warming: 50 K
rise of breakdown field: 0.05 % per K
width after warming, same field: 1.586 um (+14.4 %)
energy gap: 1.42 eV
effective mass / electron mass: 0.067
tunnelling exponent: 55.1
tunnelling factor exp(-exponent): 1.2e-24
carrier velocity: 1e+07 cm/s
current density for carriers = donors: 1.6e+03 A/cm2
```
